# Exponential energy tails of field-heated carriers with optical-phonon losses, part 2

Carriers in a uniform, steady field $F$ feel a force $qF$ along $z$. We seek the tail $f_0\sim\varepsilon^pe^{-\kappa\varepsilon}$ of their angle-averaged occupation, with $\kappa=1/\Theta$, to find how many can surmount an oxide barrier. The band is parabolic, with energy $\varepsilon$, wavenumber $k$, speed $v$, mass $m$ and density of states $g$; $\mu=k_z/k$.

Collisions are isotropic: elastic, or with optical phonons of energy $E$ and occupation $N$ at lattice temperature $T$. Their total rate is $\Gamma$, and $C_l$ is the $l$th Legendre component of the collision term. The constant high-energy mean free paths are $\lambda_{op}$, $\lambda_{el}$ and, in total, $\lambda$. Define $M=2N+1$, $w=\lambda/\lambda_{op}$, $a=qF\lambda\kappa$ and

$$B=\frac{(N+1)e^{-\kappa E}+Ne^{\kappa E}}M.$$

The two-term approximation $f=f_0+f_1\mu$ gives $a^2/3=w(1-B)$, with leading high-field solution $\Theta_0=(qF)^2\lambda\lambda_{op}M/(3E)$. The field's upward particle flux $J$ obeys

$$\frac{dJ}{d\varepsilon}=gC_0,\qquad J(\varepsilon)=\frac{qF}{3}gvf_1. \tag{6}$$

The two-term prefactor power is

$$p=\frac{D(\delta\kappa^2-\kappa)+(E/2)(A+1/M)}{2D\kappa-EA}, \tag{12}$$

where $D=(qF)^2\lambda\lambda_{op}/3$, $\delta=wE/2M$ and $A=[(N+1)e^{-\kappa E}-Ne^{\kappa E}]/M$.

With all angles kept, $f=\phi(\mu)e^{-\kappa\varepsilon}$ at high energy, and $\phi_0$ is the angular average of $\phi$. Neglecting the term in which the field turns the direction of motion, proportional to $1/\hbar k$, gives

$$(1-a\mu)\phi=[1-w(1-B)]\phi_0. \tag{13}$$

Positivity requires $a<1$, and averaging over angles gives the all-angle tail condition

$$1-\frac{a}{\operatorname{artanh}a}=w(1-B). \tag{14}$$

The example, electrons in 4H-SiC beside its oxide, has $F=1$ MV/cm, $T=300$ K, $E=0.10$ eV and $\lambda_{op}=\lambda_{el}=5$ nm. Hence $N=0.0213$, $M=1.0427$, $\lambda=2.5$ nm, $w=0.5$ and $qF\lambda=0.25$ eV. Its two-term $\Theta$ is 0.483 eV.

### Finding the correct root

Equation (14) always has an unwanted root at $\kappa=0$. To show that there is one positive root, define

$$H(\kappa)=w(1-B)-1+\frac{a}{\operatorname{artanh}a}.$$

The function $1-B$ is concave because $B$ is a sum of exponentials with positive coefficients. For the last term set $a=\tanh y$, so that it equals $\tanh y/y$. Then

$$\frac{d}{da}\left(\frac{a}{\operatorname{artanh}a}\right)=\frac{2y-\sinh2y}{2y^2}.$$

The power series of this derivative contains negative coefficients only, so it decreases with $y$ and the function is concave in $a$. Thus $H$ is concave, starts at zero with slope $wE/M>0$, and can cross zero once at positive $\kappa$.

An upper bracket is the smaller of $1/k_BT$ and $1/(qF\lambda)$. At the first, $B=1$ and $H<0$. On approaching the second, $a/\operatorname{artanh}a\to0$ and $H\to w(1-B)-1<0$. The approach to this limit is only logarithmic: at the largest double-precision number below one, $a/\operatorname{artanh}a$ is still about 0.05. When $w$ is near one and $B$ is small, $H$ can remain positive there and the bracket fails numerically. Solving for $y=\operatorname{artanh}a$ instead of $\kappa$ avoids this. The lower bracket must be small but positive. For numerical accuracy at small $\kappa E$, evaluate $1-B$ from the differences $1-e^{-\kappa E}$ and $e^{\kappa E}-1$ with a routine that computes $e^x-1$ directly.

### The missing high-field correction

Inverting $\operatorname{artanh}a/a=1+a^2/3+a^4/5+\cdots$ gives

$$1-\frac a{\operatorname{artanh}a}=\frac{a^2}{3}+\frac{4a^4}{45}+\cdots.$$

The coefficient of $a^4$ is $1/5-1/9=4/45$. Put this in (14) and multiply by $M/(wE\kappa^2)$. The $a^2$ term becomes $\Theta_0$, because $\lambda^2/w=\lambda\lambda_{op}$. For the $a^4$ term use the leading relation $(qF\lambda)^2=3wE\Theta_0/M$ and $\kappa\simeq1/\Theta_0$:

$$\frac4{45}(qF\lambda)^4\kappa^2\frac M{wE}
\simeq\frac4{45}\frac{9w^2E^2\Theta_0^2}{M^2}\frac1{\Theta_0^2}\frac M{wE}
=\frac{4wE}{5M}.$$

Together with the expansion of $1-B$,

$$\Theta=\Theta_0+\frac{ME}{2}+\frac{4wE}{5M}+O\!\left(\frac{E^2}{\Theta_0}\right). \tag{15}$$

The last two displayed corrections are both independent of field. Retaining the phonon-step term while omitting the anisotropy term is therefore not a consistent next-order approximation. For a cold lattice with no elastic scattering, the omitted term is $0.8E$, larger than the retained $0.5E$.

With all parameters except field held at their example values, the difference between (14) and the three terms of (15) is $-5.20\times10^{-4}$ eV at 5 MV/cm and $-1.31\times10^{-4}$ eV at 10 MV/cm. The ratio is 3.96, close to the factor 4 expected from a remainder proportional to $1/F^2$. These fields test the algebra and are not proposed operating fields.

### The opposite, ballistic limit

Take $w=1$ and a lattice so cold that absorption is negligible even after multiplication by $e^{\kappa E}$. Then $B=e^{-\kappa E}$, and (14) becomes $\operatorname{artanh}a=ae^{\kappa E}$. If $qF\lambda\ll E$, its solution has $a$ close to one. The approximation $\operatorname{artanh}a\simeq\frac12\ln[2/(1-a)]$ gives

$$1-a\simeq2\exp(-2e^{\kappa E}),\qquad \Theta\to qF\lambda.$$

The tail then consists of carriers that have avoided collisions. The exponentially small value of $1-a$ describes only the extreme asymptotic tail, where $\kappa\varepsilon\gg1/(1-a)$. At lower energies the turning term neglected in (13) is not small compared with $1-a$ for motion close to the force, so the local slope need not follow this formula. With elastic scattering and $B\to0$, the limit is instead $a/\operatorname{artanh}a=1-w$, so $\Theta$ remains above $qF\lambda$ by a fixed factor. The high-field law $\Theta\propto F^2$ and the ballistic law $\Theta\propto F$ are limits of the same condition.

### A conservative numerical hierarchy

To calculate the whole distribution, expand $f=\sum_l f_lP_l(\mu)$. The identities

$$\mu P_l=\frac{(l+1)P_{l+1}+lP_{l-1}}{2l+1},\qquad
(1-\mu^2)P_l'=\frac{l(l+1)}{2l+1}(P_{l-1}-P_{l+1})$$

collect the terms multiplying each polynomial:

$$\begin{aligned}
C_l={}&qF\frac{l}{2l-1}\left(vf_{l-1}'-\frac{l-1}{\hbar k}f_{l-1}\right)\\
&+qF\frac{l+1}{2l+3}\left(vf_{l+1}'+\frac{l+2}{\hbar k}f_{l+1}\right),
\end{aligned} \tag{16}$$

with $C_l=-\Gamma f_l$ for $l>0$. Put even components at cell centres and odd components at cell edges. Choose an energy step that divides $E$, so that phonon transitions connect grid points without interpolation. Difference the $l=0$ equation in the flux form (6), set the field flux to zero at both ends, and omit absorption to energies above the grid. One redundant balance equation is then replaced by a normalization.

Conservation matters in the tail. At $\kappa=0$, equation (12) has $A=1/M$ and gives $p=-1$. The two-term equation therefore also admits $f_0\sim1/\varepsilon$, which carries a constant downward flux. Such a flux must be fed from above, so a spurious numerical source of particles at high energy would excite this slow tail and could hide the exponential.

For the example, a hierarchy through $l=7$, with step $E/8$ and upper energy 12 eV, gives a fitted $\Theta$ of 0.5148 eV, equal to the value from (14) to the digits shown. A more anisotropic test used a force of 0.08 eV/nm, a path of 2.5 nm and no elastic scattering, with the same $E$ and $T$. The hierarchy through $l=11$ gave 0.2335 eV and equation (14) gave 0.2337 eV. The two-term value was 0.183 eV, about 22% below the hierarchy.

A separate Monte Carlo calculation followed 20,000 carriers through free flights and collisions in the example. Its mean energy was 0.752 eV, in agreement with the hierarchy to about 0.1%. Both methods gave a drift velocity of $1.29\times10^7$ cm/s. Their fractions above 2.7 eV were 1.39% and 1.41%, respectively.

### The example with all angles

The three terms in (15) are 0.4345, 0.0521 and 0.0384 eV. Their sum, 0.525 eV, is 2% above the solution of (14), $\Theta=0.515$ eV. This corresponds to $\Theta/k_B\simeq6000$ K, a measure of the slope and not a lattice temperature. The solution can be checked by hand. With $a=0.25/0.5148=0.4856$, the left side of (14) is 0.0843. With $\kappa E=0.1943$, $B=0.8315$ and the right side is $0.5\times0.1685=0.0843$.

For a pure exponential at all energies, the fraction above a barrier $\Phi$ follows from weighting by $\sqrt\varepsilon$. With $x=\Phi/\Theta$, integration by parts gives

$$P=\frac{\int_x^\infty\sqrt y\,e^{-y}dy}{\int_0^\infty\sqrt y\,e^{-y}dy}
=2\sqrt{\frac x\pi}\,e^{-x}+\operatorname{erfc}\sqrt x. \tag{17}$$

For $\Phi=2.7$ eV, $x=5.24$ and $P=1.48\%$. The hierarchy gives 1.41%, because it includes departures from a pure exponential. The two-term hierarchy gives 1.19%, which is 15% below the all-angle result. Equation (17) with the two-term $\Theta=0.483$ eV gives 1.08%, which is 27% below the 1.48% obtained with the all-angle $\Theta$. Equation (17) also fixes the normalization by extending the exponential to low energy, and its closeness to the hierarchy is a property of this example: in the more anisotropic test above it overestimates the fraction above 2.7 eV by about a quarter. These are fractions of the carrier population. An injection current also needs the flux towards the interface and the transmission probability.

### When the mean free paths vary

If the paths change little over an energy $\Theta$ and over one phonon energy $E$, the same calculation applies locally:

$$f_0(\varepsilon)\sim\exp\left[-\int^\varepsilon\frac{d\varepsilon'}{\Theta(\varepsilon')}\right], \tag{18}$$

where $\Theta(\varepsilon)$ solves (14) with the local paths. This requires both $\Theta|d\ln\lambda/d\varepsilon|\ll1$ and $E|d\ln\lambda/d\varepsilon|\ll1$.

Consider a nonparabolic band with $k^2\propto\gamma=\varepsilon(1+\alpha\varepsilon)$. Its density of states scales as $\sqrt\gamma\,\gamma'$ and its speed as $\sqrt\gamma/\gamma'$, so both paths scale as $1/\gamma'^2=(1+2\alpha\varepsilon)^{-2}$. Take $\alpha=0.3$ eV$^{-1}$ and match the paths to the example at 1 eV. At 2.7 eV they are shorter by $(1.6/2.62)^2=0.373$. Equation (14) then gives a local $\Theta$ of 0.117 eV, and the nonparabolic hierarchy gives 0.118 eV. The fraction above the barrier falls from 1.41% to $5.8\times10^{-3}\%$, a factor of about 240, although the mean energy rises from 0.75 to 0.81 eV. Mean energy alone is therefore a poor guide to the barrier population.

### The model beside 4H-SiC

The phonon energy, 2.7 eV oxide barrier and 3.2 eV gap are rough values appropriate to 4H-SiC, and 1 MV/cm is about one third of a rough breakdown field. The mean free paths are model choices, not measurements. The drift velocity is of the same order as the roughly $2\times10^7$ cm/s associated with saturation in this material. A single parabolic band extending to 2.7 eV is not realistic. The nonparabolic comparison shows that this assumption alone can move the barrier population by more than two orders of magnitude, so 1.4% must not be used as a device prediction.

### Other neglected effects

The following estimates change one ingredient at a time and otherwise keep the parabolic example.

- **Impact ionization.** A rate of $10^{13}$ s$^{-1}$ above 3.2 eV, returning carriers to the band bottom, reduces the fraction above 2.7 eV to 1.18%. About 0.4% of the carriers then lie above 3.2 eV, so this rate divided by the drift velocity gives an ionization coefficient near $3\times10^3$ cm$^{-1}$, one event per 3 μm. Multiplication on that scale does not fit a field at one third of breakdown, which is a further sign that the parabolic tail is much too hot for the real material.
- **Polar phonons.** Their estimated emission rate at 1 eV is 0.37 of the nonpolar rate. Adding this loss with $\lambda$ fixed would lower the leading term of the local $\Theta$ at 1 eV from 0.43 to about 0.32 eV. The polar rate falls with energy while the nonpolar rate rises, so the reduction is smaller at the barrier energy.
- **Temperature.** At 450 K, with the optical path scaled as $1/M$ and the elastic path as $1/T$, $\Theta$ falls to 0.41 eV.
- **Mass anisotropy.** For an ellipsoidal valley with density-of-states mass $m$, rescaling momentum multiplies the force along axis $i$ by $\sqrt{m/m_i}$. With $m=0.39m_0$, axis masses of $0.33m_0$ and $0.58m_0$ give 0.60 and 0.37 eV. These values assume that carriers do not pass to valleys with a different mass along the field. If collisions mix such valleys, they share one tail and the separate values do not apply.
- **Oxide barrier.** For an oxide field of 2.5 MV/cm, image-force lowering is 0.30 eV if the static oxide permittivity is used and the semiconductor is treated as a perfect conductor. The semiconductor's finite permittivity makes the lowering smaller, whereas the lower optical permittivity of the oxide, appropriate when the carrier moves too fast for the lattice to respond, makes it larger. With a rough oxide mass of $0.42m_0$, tunnelling reaches an exponent of one at 0.15 eV below the top of a triangular barrier. Both increase injection, but the two energies should not simply be added, because the image force also changes the shape of the barrier through which carriers tunnel.
- **Degeneracy.** At $10^{18}$ cm$^{-3}$ the estimated occupation at the band bottom is $6\times10^{-4}$, so Pauli blocking is negligible here. That density raises other limits. A net charge of $10^{18}$ cm$^{-3}$ changes the field by about 0.5 MV/cm over 27 nm, so the field is uniform only if the carriers are nearly compensated. Carrier-carrier scattering, which can alter the tail, is not part of the model.

Collision broadening is a more basic limitation. At 1 eV, $\hbar v/\lambda=0.25$ eV, which exceeds the phonon energy. Treating collisions as separate events with sharp energy conservation is then doubtful, even though the solution of the semiclassical equation is numerically accurate.

The field region must also be long enough. A carrier starting at rest needs a potential drop of at least 2.7 V to gain the barrier energy from the field alone, or 27 nm at 1 MV/cm. The decay length of the mean-energy deficit is somewhat shorter, although full settling takes longer. At leading order, losing an energy $\Theta$ takes a time $\lambda_{op}M\Theta/(Ev)$, and multiplying by the spatial diffusion coefficient $v\lambda/3$ gives a squared length $\Theta_0\Theta/(qF)^2$. This diffusive estimate gives a scale of about $\Theta/qF=5$ nm. It leaves out the drift along the force, which carries partly heated carriers downstream, so for carriers that enter cold the deficit in mean energy decays with an e-folding length of about 16 to 20 nm, three to four times this scale. In the example the mean energy reaches about 85% of its steady value at 27 nm and about 95% near 40 nm. The tail at the barrier fills later still, to about a third of its steady value near 40 nm and about four fifths near 70 nm. A region can therefore bring the mean energy close to its steady value while the barrier population remains well below the uniform-field result.

The main computed values are listed in the numerical output below.

## Table of computed values

```
field 1.00 MV/cm; lattice 300 K
phonon energy 0.100 eV; occupation N 0.02134; 2N+1 1.04269
paths: optical 5.00, elastic 5.00, total 2.50 nm
w = path/optical path 0.500; mass 0.39 m0
qF*path 0.2500 eV; qF*optical path 0.5000 eV
Theta series term 1 (leading) 0.4345 eV
Theta series term 2 (phonon step) 0.0521 eV
Theta series term 3 (anisotropy) 0.0384 eV
Theta series sum 0.5249 eV
Theta two-term condition 0.4833 eV; grid 0.4833 eV
prefactor power p, two-term: formula 0.0481; grid 0.0480
Theta all-angle condition 0.5148 eV; grid 0.5148 eV
Theta/k_B 5974 K; a = qF*path/Theta 0.4856
anisotropic test: force 0.080 eV/nm, path 2.50 nm, no elastic
  Theta all-angle 0.2337, grid 0.2335 eV
  Theta two-term 0.1832 eV
series remainder at 5 and 10 MV/cm -5.199e-04, -1.312e-04 eV
mean energy: hierarchy 0.7524, Monte Carlo 0.7516 eV
drift: hierarchy 1.287e+07 cm/s
drift: Monte Carlo 1.286e+07 cm/s
fraction above 2.7 eV: hierarchy 1.407e-02, Monte Carlo 1.391e-02
  same from a pure exponential with Theta 1.484e-02
  same from two-term hierarchy 1.194e-02
nonparabolic alpha 0.30 1/eV: fraction above 5.821e-05
  mean energy 0.8106 eV
  local Theta at 2.7 eV: grid 0.1177, formula 0.1173 eV
ionization 1.0e+13 1/s above 3.2 eV: fraction 1.179e-02
polar/nonpolar emission rate at 1 eV 0.374
Theta at 450 K 0.4085 eV
Theta for field along mass 0.33 m0 0.5951 eV
Theta for field along mass 0.58 m0 0.3690 eV
collision broadening hbar/tau at 1 eV 0.250 eV
occupancy at band bottom for 1e+18 cm^-3 6.14e-04
oxide field 2.49 MV/cm; image lowering 0.303 eV
depth below barrier top with tunnelling exponent 1: 0.147 eV
field / rough breakdown field 0.33
heating length Theta/qF 5.15 nm
shortest path to gain the barrier energy 27.0 nm
```
